# Off-Resonant Superexchange Through Weakly Coupled Units and Layered Dielectric Films: a numerical check

```python
# Result under test: coherent off-resonant conductance through N equal units
# decays as exp(-beta*N*a), beta = (2/a)*arccosh(|Delta|/(2|t|)), whose leading
# term for |t| << |Delta| is the McConnell law (2/a)*ln|Delta/t|.
# Delta: orbital energy minus Fermi energy (Fermi energy = 0); t: coupling of
# neighbouring units; a: spacing; V_L, V_R: couplings to the two leads;
# Sigma, Gamma: contact self-energy and width; kappa = beta*a/2.
# For a film, q is in-plane momentum and m the in-plane effective mass.
# Hartree atomic units inside the program.
import numpy as np
from scipy import constants as const

DELTA, HOP, SPACING, MASS = 0.1, 0.02, 6.0, 0.5
V_L, V_R = 0.03, 0.02
LEAD_LEVEL, LEAD_HOP = 0.04, -0.1
K_LEAD = np.arccos(-LEAD_LEVEL / (2 * LEAD_HOP))


def scatter(n, delta=DELTA, t=HOP, vl=V_L, vr=V_R):
    """Solve the Schroedinger equation for one incoming lead wave.
    Unknowns: reflected amplitude, n bridge amplitudes, transmitted amplitude."""
    phase = np.exp(1j * K_LEAD)
    m = np.zeros((n + 2, n + 2), dtype=complex)
    rhs = np.zeros(n + 2, dtype=complex)
    m[0, 0] = -LEAD_LEVEL - LEAD_HOP * phase
    m[0, 1] = -vl
    rhs[0] = -(-LEAD_LEVEL - LEAD_HOP / phase)
    for i in range(1, n + 1):
        m[i, i] = -delta
        if i > 1:
            m[i, i - 1] = -t
        if i < n:
            m[i, i + 1] = -t
    m[1, 0] = -vl
    rhs[1] = vl
    m[n, n + 1] = -vr
    m[n + 1, n] = -vr
    m[n + 1, n + 1] = -LEAD_LEVEL - LEAD_HOP * phase
    x = np.linalg.solve(m, rhs)
    return abs(x[0]) ** 2, abs(x[-1]) ** 2


def trans(n, **kw):
    return scatter(n, **kw)[1]


def self_energy(v):
    return v ** 2 * np.exp(1j * K_LEAD) / LEAD_HOP


def width(v):
    return -2 * self_energy(v).imag


def kappa_of(delta, t):
    return np.arccosh(abs(delta) / (2 * abs(t)))


def closed_trans(n, delta, t, vl, vr):
    kap, s = kappa_of(delta, t), -np.sign(delta)

    def det(j):
        return (s * abs(t)) ** j * np.sinh((j + 1) * kap) / np.sinh(kap)
    sl, sr = self_energy(vl), self_energy(vr)
    full = det(n) - (sl + sr) * det(n - 1) + sl * sr * det(n - 2)
    return width(vl) * width(vr) * abs(t ** (n - 1) / full) ** 2


def mcconnell(n, delta=DELTA, t=HOP, vl=V_L, vr=V_R):
    return width(vl) * width(vr) / delta ** 2 * (t / delta) ** (2 * n - 2)


def slope(n, **kw):
    return np.log(trans(n, **kw) / trans(n + 1, **kw))


# Current per spin carried by right-moving lead states in an energy window.
ring = 2_000_000
kk = 2 * np.pi * np.arange(ring // 2) / ring
energy = LEAD_LEVEL + 2 * LEAD_HOP * np.cos(kk)
velocity = np.gradient(energy, kk)
window = 0.01
flow = velocity[(energy > 0) & (energy < window)].sum() / ring
assert abs(flow / (window / (2 * np.pi)) - 1) < 1e-3

# Direct scattering against the closed form, for all signs and several lengths.
for delta in (DELTA, -DELTA):
    for t in (HOP, -HOP, 0.045):
        for n in (1, 2, 3, 7, 20):
            refl, tr = scatter(n, delta=delta, t=t)
            assert abs(refl + tr - 1) < 1e-11
            assert abs(tr / closed_trans(n, delta, t, V_L, V_R) - 1) < 1e-9

# Large-N prefactor, and independence of the decay from the contacts.
kappa = kappa_of(DELTA, HOP)
sgn = -np.sign(DELTA)
prefactor = (4 * np.sinh(kappa) ** 2 * np.exp(-2 * kappa)
             * width(V_L) * width(V_R) / HOP ** 2)
for v in (V_L, V_R):
    prefactor /= abs(1 - sgn * self_energy(v) * np.exp(-kappa) / HOP) ** 2
assert abs(trans(30) / (prefactor * np.exp(-60 * kappa)) - 1) < 1e-9
assert abs(slope(30) - 2 * kappa) < 1e-9
assert abs(slope(30, vl=0.07, vr=0.005) - 2 * kappa) < 1e-9

# Decay for several coupling ratios; small-ratio expansion from scattering data.
ratios = (0.05, 0.1, 0.2, 0.3, 0.4)
slopes = [slope(40, t=x * DELTA) for x in ratios]
for x, sl in zip(ratios, slopes):
    assert abs(sl - 2 * np.arccosh(1 / (2 * x))) < 1e-9
    assert sl < 2 * np.log(1 / x)
for x, sl in zip(ratios[:2], slopes[:2]):
    deficit = np.log(1 / x) - sl / 2
    assert abs(deficit - x ** 2 - 1.5 * x ** 4) < 5 * x ** 6

# Walks from end to end: one shortest walk, n-1 walks with one backward step.
for n in range(2, 10):
    adj = np.eye(n, k=1, dtype=int) + np.eye(n, k=-1, dtype=int)
    assert np.linalg.matrix_power(adj, n - 1)[0, n - 1] == 1
    assert np.linalg.matrix_power(adj, n + 1)[0, n - 1] == n - 1

# Fixed length, vanishing couplings: McConnell value and its first correction.
shrink, n_fix = 0.05, 5
small = dict(t=HOP * shrink, vl=V_L * shrink, vr=V_R * shrink)
excess = trans(n_fix, **small) / mcconnell(n_fix, **small) - 1
sum_re = (self_energy(small["vl"]) + self_energy(small["vr"])).real
expected = 2 * (n_fix - 1) * (small["t"] / DELTA) ** 2 - 2 * sum_re / DELTA
assert abs(excess / expected - 1) < 0.01

# Fixed coupling ratio, growing length: exponential growth of the error.
r = HOP / DELTA
growth = ((1 + np.sqrt(1 - 4 * r ** 2)) / 2) ** -2
measured = (trans(40) / mcconnell(40)) / (trans(20) / mcconnell(20))
assert abs(measured / growth ** 20 - 1) < 1e-8

# Band edge: inverse-square decay. Inside the band: no decay.
edge = trans(800, delta=2 * HOP) / trans(400, delta=2 * HOP)
assert abs(edge / 0.25 - 1) < 0.02
inside = [trans(n, delta=1.5 * HOP) for n in range(1, 81)]
low_short, low_long = min(inside[:40]), min(inside[40:])
assert low_long > 0.5 * low_short

# Film: integrate transmission over in-plane momentum.
nodes, weights = np.polynomial.legendre.leggauss(160)


def film(n):
    w_max = DELTA * (10 ** (12 / (2 * n - 1)) - 1)
    q_max = np.sqrt(2 * MASS * w_max)
    q = 0.5 * q_max * (nodes + 1)
    vals = np.array([trans(n, delta=DELTA + p * p / (2 * MASS)) for p in q])
    return 0.5 * q_max * np.sum(weights * q * vals) / (2 * np.pi)


film_limit = MASS * HOP * np.sinh(kappa) / (2 * np.pi)
f40, f80, f81 = film(40), film(80), film(81)
p40, p80 = 40 * f40 / trans(40), 80 * f80 / trans(80)
# Removing the 1/N term leaves an error of order 1/N^2.
assert abs((2 * p80 - p40) / film_limit - 1) < 2e-3
assert abs((np.log(f80 / f81) - 2 * kappa) * 80.5 - 1) < 0.03

bohr = const.physical_constants["Bohr radius"][0]
g0 = 2 * const.e ** 2 / const.h
beta, beta_mc = 2 * kappa / SPACING, 2 * np.log(1 / r) / SPACING
per_angstrom = 1e-10 / bohr
print(f"Delta = {DELTA} hartree, t = {HOP} hartree, r = {r:.2f}")
print(f"spacing a = {SPACING} bohr, in-plane mass = {MASS} m_e")
print(f"V_L = {V_L} hartree, V_R = {V_R} hartree")
print(f"lead level = {LEAD_LEVEL}, lead hopping = {LEAD_HOP} hartree")
print(f"lead wavenumber k = {K_LEAD:.4f} rad per site")
for name, v in (("L", V_L), ("R", V_R)):
    se = self_energy(v)
    print(f"Sigma_{name} = {se.real:.6f} {se.imag:+.6f}i hartree")
    print(f"Gamma_{name} = {width(v):.6f} hartree")
print(f"kappa = {kappa:.5f}, ln|Delta/t| = {np.log(1 / r):.5f}")
print(f"beta full = {beta:.5f} /bohr = {beta * per_angstrom:.4f} /angstrom")
print(f"beta McConnell = {beta_mc:.5f} /bohr"
      f" = {beta_mc * per_angstrom:.4f} /angstrom")
print(f"McConnell beta too large by {100 * (beta_mc / beta - 1):.2f} %")
print(f"large-N prefactor A = {prefactor:.5f}")
print(f"growth of T/T_McConnell per unit = {growth:.5f}")
print("N, T, T_McConnell, ratio, ln(T_N/T_N+1):")
for n in range(1, 9):
    print(f"{n} {trans(n):.4e} {mcconnell(n):.4e}"
          f" {trans(n) / mcconnell(n):.4f} {slope(n):.5f}")
print(f"ratio T/T_McConnell at N = 40: {trans(40) / mcconnell(40):.2f}")
print(f"2e^2/h = {g0:.5e} S")
print(f"conductance at N = 4: {g0 * trans(4):.4e} S")
print("r, beta*a from scattering, 2 ln(1/r), excess in %:")
for x, sl in zip(ratios, slopes):
    mc = 2 * np.log(1 / x)
    print(f"{x:.2f} {sl:.5f} {mc:.5f} {100 * (mc / sl - 1):.2f}")
print(f"band edge: T(800)/T(400) = {edge:.4f}")
print(f"in band, Delta = {1.5 * HOP:.3f} hartree:")
print(f"lowest T, N = 1-40: {low_short:.4f}; N = 41-80: {low_long:.4f}")
print(f"film limit of N*density/T = {film_limit:.4e} /bohr^2")
print("film: N, channel density (/bohr^2), ln ratio to N+1, 2 kappa:")
for n in (4, 8, 16):
    fn = film(n)
    print(f"{n} {fn:.4e} {np.log(fn / film(n + 1)):.5f} {2 * kappa:.5f}")
print(f"film conductance per area, N = 4: {g0 * film(4) / bohr ** 2:.4e} S/m^2")
print(f"film N = 4: density / limiting formula ="
      f" {film(4) * 4 / trans(4) / film_limit:.4f}")
print("all assertions hold")
```

Running it gives:

```
Delta = 0.1 hartree, t = 0.02 hartree, r = 0.20
spacing a = 6.0 bohr, in-plane mass = 0.5 m_e
V_L = 0.03 hartree, V_R = 0.02 hartree
lead level = 0.04, lead hopping = -0.1 hartree
lead wavenumber k = 1.3694 rad per site
Sigma_L = -0.001800 -0.008818i hartree
Gamma_L = 0.017636 hartree
Sigma_R = -0.000800 -0.003919i hartree
Gamma_R = 0.007838 hartree
kappa = 1.56680, ln|Delta/t| = 1.60944
beta full = 0.52227 /bohr = 0.9869 /angstrom
beta McConnell = 0.53648 /bohr = 1.0138 /angstrom
McConnell beta too large by 2.72 %
large-N prefactor A = 0.33045
growth of T/T_McConnell per unit = 1.08902
N, T, T_McConnell, ratio, ln(T_N/T_N+1):
1 1.4327e-02 1.3824e-02 1.0364 3.12910
2 6.2691e-04 5.5296e-04 1.1337 3.13340
3 2.7314e-05 2.2118e-05 1.2349 3.13359
4 1.1898e-06 8.8474e-07 1.3448 3.13360
5 5.1830e-08 3.5389e-08 1.4645 3.13360
6 2.2577e-09 1.4156e-09 1.5949 3.13360
7 9.8349e-11 5.6623e-11 1.7369 3.13360
8 4.2841e-12 2.2649e-12 1.8915 3.13360
ratio T/T_McConnell at N = 40: 28.97
2e^2/h = 7.74809e-05 S
conductance at N = 4: 9.2188e-11 S
r, beta*a from scattering, 2 ln(1/r), excess in %:
0.05 5.98645 5.99146 0.08
0.10 4.58486 4.60517 0.44
0.20 3.13360 3.21888 2.72
0.30 2.19722 2.40795 9.59
0.40 1.38629 1.83258 32.19
band edge: T(800)/T(400) = 0.2506
in band, Delta = 0.030 hartree:
lowest T, N = 1-40: 0.1481; N = 41-80: 0.1482
film limit of N*density/T = 3.6467e-03 /bohr^2
film: N, channel density (/bohr^2), ln ratio to N+1, 2 kappa:
4 1.2721e-09 3.38946 3.13360
8 2.1122e-15 3.26020 3.13360
16 1.3162e-26 3.19653 3.13360
film conductance per area, N = 4: 3.5197e+07 S/m^2
film N = 4: density / limiting formula = 1.1727
all assertions hold
```
